# Completion times for internal oxidation of slabs, cylinders and spheres: a program that tests the result

```python
"""
Internal oxidation of a dilute alloy with immobile solute.
Result under test: a slab of half-thickness R, a long cylinder of radius R
and a sphere of radius R (d = 1, 2, 3) are oxidized to the centre in
    t_d = nu*N_B*R^2 / (2*d*D*N_s),   so the times are as 6 : 3 : 2,
in the limit eps = N_s/(nu*N_B) -> 0.
D: oxygen diffusivity; N_s: surface mole fraction of dissolved oxygen;
N_B: initial solute mole fraction; nu: oxygen atoms bound per solute atom;
D_B: solute diffusivity (zero in the ideal model).
Scaled calculations use R = D = N_s = 1.
"""
import numpy as np
from scipy import constants
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erf

SHAPES = {1: "slab", 2: "cylinder", 3: "sphere"}


def scaled_time(x, d):
    """Derived time to reach front x = xi/R, in units nu*N_B*R^2/(D*N_s)."""
    if d == 1:
        return (1 - x)**2 / 2
    if d == 2:
        log_term = 2 * x**2 * np.log(x) if x > 0 else 0.0
        return (1 - x**2 + log_term) / 4
    return (1 - 3 * x**2 + 2 * x**3) / 6


def laplace_solution(front, d, cells=300):
    """Discrete steady oxygen profile and its inward flow to the front."""
    r = np.geomspace(front, 1.0, cells + 1)
    conductance = (0.5 * (r[1:] + r[:-1]))**(d - 1) / np.diff(r)
    bands = np.zeros((3, cells - 1))
    bands[0, 1:] = -conductance[1:-1]
    bands[1] = conductance[:-1] + conductance[1:]
    bands[2, :-1] = -conductance[1:-1]
    rhs = np.zeros(cells - 1)
    rhs[-1] = conductance[-1]
    inner = solve_banded((1, 1), bands, rhs)
    profile = np.concatenate(([0.0], inner, [1.0]))
    return r, profile, conductance[0] * profile[1]


GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(40)


def numerical_time(x, d):
    """Time from front speed, with flow taken from the discrete solution."""
    fronts = x + (1 - x) * (GAUSS_X + 1) / 2
    slowness = [s**(d - 1) / laplace_solution(s, d)[2] for s in fronts]
    return (1 - x) / 2 * np.dot(GAUSS_W, slowness)


def accumulated_oxygen(radius, d):
    """Time integral of dissolved oxygen at one radius, up to completion."""
    total = 0.0
    for node, weight in zip(GAUSS_X, GAUSS_W):
        s = radius * (node + 1) / 2
        r, profile, flow = laplace_solution(s, d)
        total += weight * np.interp(radius, r, profile) * s**(d - 1) / flow
    return total * radius / 2


def simulated_factor(d, eps, mobility=0.0, cells=40):
    """
    Completion time of the time-dependent problem divided by t_d.
    w = total oxygen - nu * total solute (bound oxide cancels).
    Positive w is dissolved oxygen; negative w is dissolved solute times nu.
    mobility = D_B/D, which must be below one.
    """
    h = 1.0 / cells
    faces = np.linspace(0.0, 1.0, cells + 1)
    volume = np.diff(faces**d) / d
    inner_conductance = faces[1:-1]**(d - 1) / h
    dt = 0.3 * h**2
    gain = dt / volume
    w = np.full(cells, -1.0 / eps)
    flow = np.zeros(cells + 1)
    steps = 0
    limit = int(2.0 / (2 * d * eps * dt))
    while w[0] < 0:
        potential = np.maximum(w, mobility * w)
        flow[1:-1] = inner_conductance * (potential[1:] - potential[:-1])
        flow[-1] = (1.0 - max(potential[-1], 0.0)) * 2 / h
        w += gain * (flow[1:] - flow[:-1])
        steps += 1
        assert steps < limit, "front did not reach the centre"
    return steps * dt * 2 * d * eps


# Quasi-steady law against the discrete Laplace solution
quadrature_end = {}
for d in SHAPES:
    quadrature_end[d] = numerical_time(0.0, d)
    assert abs(quadrature_end[d] * 2 * d - 1) < 3e-4
    for x in (0.2, 0.4, 0.7):
        assert abs(numerical_time(x, d) / scaled_time(x, d) - 1) < 3e-4
    for radius in (0.3, 0.6):
        expected = radius**2 / (2 * d)
        assert abs(accumulated_oxygen(radius, d) / expected - 1) < 2e-3

# Rough typical inputs for dilute Ni-Al in a Ni/NiO pack; R is chosen
temperature = 1273.0       # K
D_oxygen = 1.0e-8          # cm^2/s
D_solute = 2.0e-11         # cm^2/s
N_surface = 5.0e-4
N_solute = 0.01
nu = 1.5
R_um = 100.0
R_cm = R_um * 1e-4
eps = N_surface / (nu * N_solute)
mobility = D_solute / D_oxygen
beta = mobility / eps
time_s = {d: nu * N_solute * R_cm**2 / (2 * d * D_oxygen * N_surface)
          for d in SHAPES}

# Time-dependent problem: bounds, limit and solute motion
eps_large = 0.2
factor = {d: simulated_factor(d, eps) for d in SHAPES}
factor_large = {d: simulated_factor(d, eps_large) for d in SHAPES}
factor_mobile = {d: simulated_factor(d, eps, mobility) for d in SHAPES}
for d in SHAPES:
    assert 1 < factor[d] < 1 + eps
    assert 1 < factor_large[d] < 1 + eps_large
    assert 1 / (1 + beta) < factor_mobile[d] < factor[d]


def ratio_numbers(factors):
    """Times scaled so that the slab has the value six."""
    return [6 / d * factors[d] / factors[1] for d in SHAPES]


ratio_full = ratio_numbers(factor)
ratio_large = ratio_numbers(factor_large)
ratio_mobile = ratio_numbers(factor_mobile)
for i, ideal in ((1, 3), (2, 2)):
    assert abs(ratio_full[i] - ideal) < abs(ratio_large[i] - ideal)

# Similarity solution of the time-dependent slab
gamma = brentq(lambda g: np.sqrt(np.pi) * g * np.exp(g*g) * erf(g) - eps,
               1e-8, 1.0)
slab_similarity = eps / (2 * gamma**2)
# The 40-cell grid misplaces the front by up to half a cell.
assert abs(factor[1] - slab_similarity) < 1e-3

# Oxidized volume fraction at half of each completion time
half_fraction = {}
for d in SHAPES:
    x_half = brentq(lambda x: scaled_time(x, d) - 1 / (4 * d), 0.0, 1.0)
    half_fraction[d] = 1 - x_half**d
assert half_fraction[1] < half_fraction[2] < half_fraction[3]

# Sizes of other neglected effects, from rough typical inputs
molar_volume_metal = 6.6       # cm^3 per mol Ni
molar_volume_oxide = 12.8      # cm^3 per mol Al in alumina
oxide_part = N_solute * molar_volume_oxide
oxide_fraction = oxide_part / (oxide_part
                               + (1 - N_solute) * molar_volume_metal)
activation_eV = 2.3            # for the product D*N_s
k_eV = constants.k / constants.e
speedup_10K = np.exp(activation_eV / k_eV
                     * (1 / temperature - 1 / (temperature + 10)))
spinel_factor = 2.0 / nu       # NiAl2O4 binds two oxygen atoms per Al
rod_radius_A = 500.0
interface_width_A = 5.0
interface_fraction = oxide_fraction * 2 * interface_width_A / rod_radius_A
interface_ratio = 1 + 1 / interface_fraction

print("INPUTS (rough typical values; R chosen)")
print(f"temperature = {temperature:.0f} K")
print(f"oxygen diffusivity D = {D_oxygen:.1e} cm2/s")
print(f"solute diffusivity D_B = {D_solute:.1e} cm2/s")
print(f"surface oxygen mole fraction N_s = {N_surface:.1e}")
print(f"solute mole fraction N_B = {N_solute:.3f}")
print(f"oxygen atoms per solute atom nu = {nu:.1f}")
print(f"half-thickness or radius R = {R_um:.0f} um")
print(f"eps = N_s/(nu N_B) = {eps:.4f}")
print("QUASI-STEADY RESULTS")
for d, name in SHAPES.items():
    print(f"{name}: scaled time by quadrature = {quadrature_end[d]:.5f}")
for d, name in SHAPES.items():
    print(f"{name}: completion = {time_s[d]/3600:.2f} h"
          f" = {time_s[d]:.3e} s")
for d, name in SHAPES.items():
    print(f"{name}: oxidized at half time = {100*half_fraction[d]:.1f} %")
print("TIME-DEPENDENT SIMULATION, IMMOBILE SOLUTE")
for d, name in SHAPES.items():
    print(f"{name}: time / quasi-steady time = {factor[d]:.3f}")
print(f"slab factor from similarity solution = {slab_similarity:.4f}")
print("time ratio = " + " : ".join(f"{v:.2f}" for v in ratio_full))
print(f"time ratio at eps = {eps_large:.1f}: "
      + " : ".join(f"{v:.2f}" for v in ratio_large))
print("NEGLECTED EFFECTS")
print(f"solute mobility parameter beta = {beta:.3f}")
for d, name in SHAPES.items():
    print(f"{name}: time factor, mobile solute = {factor_mobile[d]:.3f}")
print("time ratio, mobile solute = "
      + " : ".join(f"{v:.2f}" for v in ratio_mobile))
print(f"oxide volume fraction = {100*oxide_fraction:.1f} %")
print(f"activation energy of D*N_s = {activation_eV:.1f} eV")
print(f"rate increase for 10 K hotter = {100*(speedup_10K-1):.0f} %")
print(f"largest spinel factor on nu N_B = {spinel_factor:.2f}")
print(f"assumed oxide rod radius = {rod_radius_A:.0f} angstrom")
print(f"assumed interface width = {interface_width_A:.0f} angstrom")
print(f"interface area fraction = {interface_fraction:.1e}")
print(f"interface D / bulk D to double transport = {interface_ratio:.1e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (rough typical values; R chosen)
temperature = 1273 K
oxygen diffusivity D = 1.0e-08 cm2/s
solute diffusivity D_B = 2.0e-11 cm2/s
surface oxygen mole fraction N_s = 5.0e-04
solute mole fraction N_B = 0.010
oxygen atoms per solute atom nu = 1.5
half-thickness or radius R = 100 um
eps = N_s/(nu N_B) = 0.0333
QUASI-STEADY RESULTS
slab: scaled time by quadrature = 0.50000
cylinder: scaled time by quadrature = 0.25000
sphere: scaled time by quadrature = 0.16667
slab: completion = 41.67 h = 1.500e+05 s
cylinder: completion = 20.83 h = 7.500e+04 s
sphere: completion = 13.89 h = 5.000e+04 s
slab: oxidized at half time = 70.7 %
cylinder: oxidized at half time = 81.3 %
sphere: oxidized at half time = 87.5 %
TIME-DEPENDENT SIMULATION, IMMOBILE SOLUTE
slab: time / quasi-steady time = 1.011
cylinder: time / quasi-steady time = 1.024
sphere: time / quasi-steady time = 1.030
slab factor from similarity solution = 1.0111
time ratio = 6.00 : 3.04 : 2.04
time ratio at eps = 0.2: 6.00 : 3.17 : 2.18
NEGLECTED EFFECTS
solute mobility parameter beta = 0.060
slab: time factor, mobile solute = 0.958
cylinder: time factor, mobile solute = 0.966
sphere: time factor, mobile solute = 0.972
time ratio, mobile solute = 6.00 : 3.03 : 2.03
oxide volume fraction = 1.9 %
activation energy of D*N_s = 2.3 eV
rate increase for 10 K hotter = 18 %
largest spinel factor on nu N_B = 1.33
assumed oxide rod radius = 500 angstrom
assumed interface width = 5 angstrom
interface area fraction = 3.8e-04
interface D / bulk D to double transport = 2.6e+03
ALL CHECKS PASSED
```
